\section*{Recursion and Derivative Rule of the Boys Function, Derived Two Ways}

\section{Definitions and conventions}

For an integer $n\ge 0$ and a real number $x$, the Boys function of order $n$ is
\begin{equation}
F_n(x)=\int_0^1 t^{2n}\,e^{-xt^2}\,dt .
\label{eq:def}
\end{equation}
Both $x$ and $F_n$ are dimensionless. A prime denotes a derivative with respect to $x$ at fixed $n$. The two relations to be shown are
\begin{align}
F_n'(x)&=-F_{n+1}(x), \label{eq:A}\\
(2n+1)\,F_n(x)&=2x\,F_{n+1}(x)+e^{-x}. \label{eq:B}
\end{align}
They hold for every real $x$. In integrals over real Gaussian basis functions, $x$ is a positive exponent times a squared distance, so that $x\ge 0$; Gaussians multiplied by a plane-wave phase, as in field-dependent orbitals, can give negative or complex $x$. Where a statement needs $x>0$, this is said.

The integrand in \eqref{eq:def} is continuous on a finite interval, so the integral exists for all $n\ge0$ and all real $x$. It is also positive for $0<t<1$, hence $F_n(x)>0$. Since $t^2<1$ inside the interval, raising the order lowers the value:
\begin{equation}
0<F_{n+1}(x)<F_n(x).
\label{eq:order}
\end{equation}

\section{First derivation: working on the integral}

\subsection{The derivative rule}

The variable $x$ occurs only in the exponential. If the derivative may be taken inside the integral, \eqref{eq:A} follows at once. To show that it may, fix $t$ and regard $g(x)=e^{-xt^2}$ as a function of $x$. Its first two derivatives are
\begin{equation}
g'(x)=-t^2e^{-xt^2},\qquad g''(x)=t^4e^{-xt^2}.
\end{equation}
Taylor's theorem with remainder gives, for $h\ne0$ and some $\xi$ between $x$ and $x+h$,
\begin{equation}
\frac{g(x+h)-g(x)}{h}-g'(x)=\frac{h}{2}\,t^4e^{-\xi t^2}.
\end{equation}
Because $|\xi|\le|x|+|h|$ and $0\le t^2\le1$, the exponential on the right is at most $e^{|x|+|h|}$. Multiplying by $t^{2n}$ and integrating over $t$ yields
\begin{equation}
\left|\frac{F_n(x+h)-F_n(x)}{h}+\int_0^1t^{2n+2}e^{-xt^2}dt\right|
\le\frac{|h|}{2}\,e^{|x|+|h|}\int_0^1t^{2n+4}dt
=\frac{|h|\,e^{|x|+|h|}}{2(2n+5)} .
\end{equation}
The right side vanishes as $h\to0$. The difference quotient therefore tends to minus the remaining integral. Its power is $2n+2=2(n+1)$, so the integral is $F_{n+1}(x)$, and \eqref{eq:A} is proved. The minus sign comes from the exponent, and the step from $n$ to $n+1$ comes from the factor $t^2$ that multiplies $x$ there.

\subsection{The recursion by partial integration}

Choose the power as the factor to be integrated and the exponential as the factor to be differentiated:
\begin{align}
v'(t)&=t^{2n}, & v(t)&=\frac{t^{2n+1}}{2n+1},\\
w(t)&=e^{-xt^2}, & w'(t)&=-2xt\,e^{-xt^2}.
\end{align}
Here the primes on $v$ and $w$ denote derivatives with respect to $t$. Partial integration, $\int_0^1 v'w\,dt=[vw]_0^1-\int_0^1vw'\,dt$, gives
\begin{align}
F_n(x)
&=\left[\frac{t^{2n+1}}{2n+1}e^{-xt^2}\right]_0^1
-\int_0^1\frac{t^{2n+1}}{2n+1}\left(-2xt\,e^{-xt^2}\right)dt \nonumber\\
&=\frac{e^{-x}}{2n+1}+\frac{2x}{2n+1}\int_0^1t^{2n+2}e^{-xt^2}dt \nonumber\\
&=\frac{e^{-x}}{2n+1}+\frac{2x}{2n+1}F_{n+1}(x).
\label{eq:parts}
\end{align}
In the second line the two minus signs have cancelled, and $t^{2n+1}\cdot t=t^{2n+2}$. The boundary term at $t=0$ vanishes because $2n+1>0$; the one at $t=1$ supplies the exponential. Multiplication by $2n+1$ gives \eqref{eq:B}.

At $x=0$ the recursion reduces to $F_n(0)=1/(2n+1)$, which agrees with the direct integral $\int_0^1t^{2n}dt$.

\section{Second derivation: working on the power series}

The second route replaces the integral by a series and obtains both relations from its coefficients. It uses neither partial integration nor differentiation under an integral.

The exponential series gives
\begin{equation}
t^{2n}e^{-xt^2}=\sum_{k=0}^{\infty}\frac{(-x)^k}{k!}\,t^{2n+2k}.
\end{equation}
For $0\le t\le1$ the term of index $k$ is no larger in magnitude than $|x|^k/k!$. These bounds do not depend on $t$, and their sum is $e^{|x|}$. The series therefore converges uniformly on the interval and may be integrated term by term. With $\int_0^1t^{2n+2k}dt=1/(2n+2k+1)$,
\begin{equation}
F_n(x)=\sum_{k=0}^{\infty}\frac{(-x)^k}{k!\,(2n+2k+1)} .
\label{eq:series}
\end{equation}
This power series converges for every $x$, again by comparison with $e^{|x|}$.

\subsection{The derivative rule}

A power series may be differentiated term by term inside its region of convergence. The term $k=0$ is constant and drops out. For $k\ge1$ the derivative of $(-x)^k$ is $-k(-x)^{k-1}$, and $k/k!=1/(k-1)!$. Hence
\begin{align}
F_n'(x)
&=-\sum_{k=1}^{\infty}\frac{(-x)^{k-1}}{(k-1)!\,(2n+2k+1)} \nonumber\\
&=-\sum_{j=0}^{\infty}\frac{(-x)^j}{j!\,\bigl(2(n+1)+2j+1\bigr)}
=-F_{n+1}(x).
\end{align}
The second line sets $k=j+1$, which turns $2n+2k+1$ into $2n+2j+3=2(n+1)+2j+1$. The last sum is \eqref{eq:series} with $n$ replaced by $n+1$.

\subsection{The recursion}

Write $2xF_{n+1}$ in powers of $-x$. Since $x(-x)^j=-(-x)^{j+1}$,
\begin{align}
2xF_{n+1}(x)
&=-2\sum_{j=0}^{\infty}\frac{(-x)^{j+1}}{j!\,(2n+2j+3)} \nonumber\\
&=-2\sum_{k=1}^{\infty}\frac{(-x)^k}{(k-1)!\,(2n+2k+1)} \nonumber\\
&=-\sum_{k=0}^{\infty}\frac{2k\,(-x)^k}{k!\,(2n+2k+1)} .
\end{align}
The second line sets $k=j+1$. The third uses $1/(k-1)!=k/k!$ and adds the term $k=0$, which is zero. Subtracting this from $(2n+1)F_n$ gives
\begin{align}
(2n+1)F_n(x)-2xF_{n+1}(x)
&=\sum_{k=0}^{\infty}\frac{(-x)^k}{k!}\,
\frac{(2n+1)+2k}{2n+2k+1} \nonumber\\
&=\sum_{k=0}^{\infty}\frac{(-x)^k}{k!}=e^{-x}.
\end{align}
The numerator cancels the denominator in every term. This is \eqref{eq:B} again.

\section{What each derivation assumes}

\paragraph{Exchange of limits.}
In the first derivation, the recursion needs no exchange of limits at all: it is an identity between integrals. An exchange enters only in the derivative rule, where the Taylor bound justifies it. The second derivation needs an exchange of sum and integral before either relation can be obtained.

\paragraph{The range of integration.}
Partial integration does not depend on the upper limit being $1$. For a finite upper limit $b>0$, let $I_n=\int_0^bt^{2n}e^{-xt^2}dt$. The same steps give
\begin{equation}
(2n+1)I_n=2xI_{n+1}+b^{2n+1}e^{-xb^2}.
\end{equation}
If $x>0$, the limit $b\to\infty$ exists, the boundary term vanishes, and $I_{n+1}=(2n+1)I_n/(2x)$. The exponential in \eqref{eq:B} is thus the trace of the finite upper limit. The series derivation cannot be carried over to $b=\infty$, because every integral $\int_0^\infty t^{2n+2k}dt$ diverges.

\paragraph{The order $n$.}
Neither derivation uses that $n$ is an integer. For real $n$, the integral \eqref{eq:def} exists if $n>-\tfrac12$, and both derivations then hold. For $-\tfrac12<n<0$ the factor $t^{2n}$ is unbounded at $t=0$, and two steps need a small addition. The partial integration is done from a lower limit $\epsilon>0$, and its boundary term, proportional to $\epsilon^{2n+1}$, vanishes as $\epsilon\to0$. In the series, the bound $|x|^k/k!$ fails only for $k=0$. That term is integrated on its own and gives $1/(2n+1)$, while the terms with $k\ge1$ have $2n+2k>0$ and keep the bound. At $n=-\tfrac12$ the integral \eqref{eq:def} diverges at $t=0$, and the lower boundary term no longer vanishes. Integrating the derivative of $e^{-xt^2}$ from $0$ to $1$ shows what replaces the recursion:
\begin{equation}
e^{-x}-1=-2x\int_0^1t\,e^{-xt^2}dt=-2xF_{1/2}(x),
\end{equation}
so $2xF_{1/2}=1-e^{-x}$. Dropping the left side of \eqref{eq:B} because $2n+1=0$ would lose the $1$.

The series \eqref{eq:series} still defines a function for $n<-\tfrac12$, provided that no denominator $2n+2k+1$ is zero. The algebra of the second derivation remains valid for this function, but it is no longer given by the divergent integral \eqref{eq:def}. The same function is obtained by solving \eqref{eq:B} for $F_n$ and stepping down from an order above $-\tfrac12$, since both obey \eqref{eq:B}. The series thus defines the function directly at orders where the integral diverges, while partial integration also covers the infinite range; for a finite upper limit $b$ both derivations apply.

\section{The recursion as a division of charge}

The case $n=0$ has a direct electrostatic meaning. In atomic units, consider a unit positive charge with density
\begin{equation}
\rho(r)=\left(\frac p\pi\right)^{3/2}e^{-pr^2},\qquad p>0 .
\end{equation}
This is the square of a normalized $s$-type Gaussian function with exponent $p/2$. The potential at a point $\mathbf R$, a distance $R>0$ from the centre, is $V=\int\rho(r)\,|\mathbf r-\mathbf R|^{-1}d^3r$.

\subsection{The potential}

For $s>0$, the Gaussian integral gives $1/s=(2/\sqrt\pi)\int_0^\infty e^{-u^2s^2}du$. Insert this with $s=|\mathbf r-\mathbf R|$. The integrand is positive, so the order of integration may be exchanged. Completing the square gives
\begin{equation}
pr^2+u^2|\mathbf r-\mathbf R|^2
=(p+u^2)\left|\mathbf r-\frac{u^2\mathbf R}{p+u^2}\right|^2
+\frac{pu^2R^2}{p+u^2}.
\end{equation}
The space integral of the shifted Gaussian is $[\pi/(p+u^2)]^{3/2}$. Together with the prefactors $(p/\pi)^{3/2}$ and $2/\sqrt\pi$ this yields
\begin{equation}
V=\frac{2p^{3/2}}{\sqrt\pi}\int_0^\infty
\frac{1}{(p+u^2)^{3/2}}\exp\!\left(-pR^2\frac{u^2}{p+u^2}\right)du .
\end{equation}
Now set $t=u/\sqrt{p+u^2}$, which runs from $0$ to $1$. Its derivative is
\begin{equation}
\frac{dt}{du}=\frac{1}{(p+u^2)^{1/2}}-\frac{u^2}{(p+u^2)^{3/2}}
=\frac{p}{(p+u^2)^{3/2}} .
\end{equation}
With $x=pR^2$ the result is
\begin{equation}
V=2\sqrt{\frac p\pi}\,F_0(x).
\label{eq:V}
\end{equation}

\subsection{Inner and outer charge}

Applying \eqref{eq:B} with $n=0$ to \eqref{eq:V} gives
\begin{equation}
V=2\sqrt{\frac p\pi}\,2xF_1(x)+2\sqrt{\frac p\pi}\,e^{-x}.
\label{eq:split}
\end{equation}
To identify the first term, compute the charge inside radius $R$ with $r=Rt$:
\begin{equation}
Q=4\pi\int_0^R\rho(r)r^2dr
=4\pi\left(\frac p\pi\right)^{3/2}R^3\int_0^1t^2e^{-xt^2}dt
=\frac{4p^{3/2}R^3}{\sqrt\pi}F_1(x).
\end{equation}
Its potential at $R$ is $Q/R=4p^{3/2}R^2F_1/\sqrt\pi$, which equals the first term because $x=pR^2$. A shell of radius $r>R$ contributes its charge divided by $r$, so the outer shells give
\begin{equation}
4\pi\int_R^\infty\rho(r)\,r\,dr
=4\pi\left(\frac p\pi\right)^{3/2}\frac{e^{-pR^2}}{2p}
=2\sqrt{\frac p\pi}\,e^{-x},
\end{equation}
the second term. For $n=0$ the recursion therefore separates the potential of the enclosed charge from that of the charge outside.

The derivative rule gives the radial field. Since $dx/dR=2pR$,
\begin{equation}
-\frac{dV}{dR}=2\sqrt{\frac p\pi}\,F_1(x)\,2pR
=\frac{4p^{3/2}R}{\sqrt\pi}F_1(x)=\frac{Q}{R^2},
\end{equation}
as Gauss's law requires. The outer shells contribute to the potential but not to the field.

\subsection{Worked example}

Take the round model parameters $p=1.5\ \mathrm{bohr}^{-2}$ and $R=1.2\ \mathrm{bohr}$. Then $x=1.5\times1.2^2=2.16$ and $e^{-x}=0.1153251$. The defining integral gives $F_0=0.5802879$, $F_1=0.1076303$, $F_2=0.0480476$ and $F_3=0.0289150$. The right side of \eqref{eq:B} is
\begin{align}
n=0:&\quad 2(2.16)(0.1076303)+0.1153251=0.58029,\\
n=1:&\quad 2(2.16)(0.0480476)+0.1153251=0.32289,\\
n=2:&\quad 2(2.16)(0.0289150)+0.1153251=0.24024.
\end{align}
The left sides, $F_0$, $3F_1$ and $5F_2$, have the same values to these digits. A finite difference of the integral for $F_0$ gives the slope $-0.1076303$, in agreement with $-F_1$.

The potential from \eqref{eq:V} is
\begin{equation}
V=2\sqrt{1.5/\pi}\times0.5802879=0.802\ \text{hartree}/e,
\end{equation}
or $21.8$ V. The charge inside $R$ is $Q=0.7711\,e$. Its contribution is $0.7711/1.2=0.643$ hartree$/e$, and the outer shells add $0.159$ hartree$/e$, which restores the total of $0.802$ hartree$/e$. The field is $0.7711/1.2^2=0.535$ hartree$/(e\,\mathrm{bohr})$. The numerical check tests the potential against a direct space integration and the field against a finite difference of that integration.

\section{Running the recursion up or down}

For $x>0$, relation \eqref{eq:B} can be solved for either function:
\begin{align}
F_{n+1}&=\frac{(2n+1)F_n-e^{-x}}{2x}, \label{eq:up}\\
F_n&=\frac{2xF_{n+1}+e^{-x}}{2n+1}. \label{eq:down}
\end{align}
An upward run can start from $F_0$. The substitution $u=t\sqrt x$ gives
\begin{equation}
F_0(x)=\frac{1}{\sqrt x}\int_0^{\sqrt x}e^{-u^2}du
=\frac{\sqrt\pi}{2\sqrt x}\,\mathrm{erf}(\sqrt x).
\end{equation}
A downward run needs the highest required order from another source. The series \eqref{eq:series} serves at small $x$. For large $x$ its terms alternate in sign and grow far beyond the sum before they decay, so digits are lost to cancellation: summed in double precision it gives $F_6$ with a relative error of order $10^{-4}$ at $x=20$ and with no correct digit at $x=30$. Inserting \eqref{eq:down} into itself repeatedly gives instead
\begin{equation}
F_n(x)=e^{-x}\sum_{k=0}^{\infty}\frac{(2x)^k}{(2n+1)(2n+3)\cdots(2n+2k+1)},
\end{equation}
since the remainder after $m$ steps, $(2x)^mF_{n+m}/[(2n+1)(2n+3)\cdots(2n+2m-1)]$, tends to zero. For $x>0$ all terms of this sum are positive and no cancellation occurs. The number of terms grows with $x$: for $F_6$ in double precision about 80 are needed at $x=30$ and about 190 at $x=100$, and beyond $x\approx700$ the factor $e^{-x}$ and the sum leave the range of double precision.

The two directions treat errors differently. Suppose that only the starting value is in error and that the later arithmetic is exact. The exponential is common to the true and the erroneous values and cancels in their difference. An absolute error $\delta_0$ in $F_0$ therefore becomes, after $m$ upward steps,
\begin{equation}
\delta_m=\delta_0\prod_{k=0}^{m-1}\frac{2k+1}{2x}.
\end{equation}
Downward, the absolute error is multiplied by $2x/(2n+1)$ in the step from $n+1$ to $n$. The relative error, taken with respect to the true function value at each order, is then multiplied by
\begin{equation}
\frac{2x}{2n+1}\,\frac{F_{n+1}}{F_n}
=1-\frac{e^{-x}}{(2n+1)F_n},
\label{eq:factor}
\end{equation}
where the equality is \eqref{eq:B} divided by $(2n+1)F_n$. The left side is positive and the right side is less than $1$. Each downward step thus reduces the relative error, and each upward step enlarges it by the inverse factor. By \eqref{eq:order}, the downward factor is also less than $2x/(2n+1)$, which tends to zero as $n$ grows at fixed $x$. Upward recursion to sufficiently high order therefore loses accuracy at any fixed $x$.

For $x=0.1$ and six steps, the absolute error grows by
\begin{equation}
\frac{1\cdot3\cdot5\cdot7\cdot9\cdot11}{(0.2)^6}=1.62\times10^8 .
\end{equation}
With $F_0$ rounded to ten significant digits, the initial relative error of $3.7\times10^{-11}$ becomes $8.2\times10^{-2}$ in $F_6$: the recursion returns $0.0648$ instead of $0.0705$. In the downward direction, a relative error of $2.9\times10^{-11}$ in $F_6$ shrinks to $1.3\times10^{-20}$ in $F_0$. These runs carry 40 digits, so that the rounded starting value dominates the error; ordinary double precision would not show so small a final error.

At $x=30$ the picture changes. Upward, the relative error is $1.26\times10^{-10}$ at both ends, and downward it is $7.59\times10^{-11}$ at both ends, to the digits given. The reason is \eqref{eq:factor}: for these orders, $e^{-x}$ is very small compared with $(2n+1)F_n$, so the factor is close to $1$. At fixed $n$ this holds for all sufficiently large $x$, because
\begin{equation}
F_n(x)=x^{-n-1/2}\int_0^{\sqrt x}u^{2n}e^{-u^2}du
\end{equation}
falls as a power of $x$, the integral tending to a positive constant, while $e^{-x}$ falls exponentially. Upward recursion is then nearly neutral in relative error, provided $x$ lies well above the highest order $N$ reached: at $x=30$ the relative error of the start is multiplied by $1.00$ for $N=16$, by about $2$ for $N=30$ and by about $1.6\times10^6$ for $N=60$. At small $x$ the downward direction is the safe one.

\section*{Computed values}
\begin{verbatim}
exponent p = 1.50 bohr^-2
distance R = 1.20 bohr
argument x = p R^2 = 2.1600 (dimensionless)
exp(-x) = 0.1153251210 (dimensionless)
F_0(x) from integral = 0.5802878520 (dimensionless)
F_1(x) from integral = 0.1076302618 (dimensionless)
F_2(x) from integral = 0.0480476075 (dimensionless)
F_3(x) from integral = 0.0289150269 (dimensionless)
n=0: (2n+1)F_n = 0.5802878520, 2xF_(n+1)+exp(-x) = 0.5802878520 (dimensionless)
n=0: finite-difference dF_n/dx = -0.1076302618 (dimensionless)
n=1: (2n+1)F_n = 0.3228907854, 2xF_(n+1)+exp(-x) = 0.3228907854 (dimensionless)
n=1: finite-difference dF_n/dx = -0.0480476075 (dimensionless)
n=2: (2n+1)F_n = 0.2402380374, 2xF_(n+1)+exp(-x) = 0.2402380374 (dimensionless)
n=2: finite-difference dF_n/dx = -0.0289150269 (dimensionless)
largest derivative-rule gap = 5.3e-18 (dimensionless)
largest recursion gap = 4.6e-41 (dimensionless)
potential from F_0 = 0.80194423 hartree/e
potential by space integration = 0.80194423 hartree/e
potential from F_0, converted = 21.8220 V
inner part from F_1 = 0.64256761 hartree/e
outer part from exp(-x) = 0.15937662 hartree/e
charge inside R = 0.77108114 e
field from F_1 = 0.53547301 hartree/(e bohr)
field by finite difference = 0.535473 hartree/(e bohr)
x=0.1: F_0 = 0.967643312636 (dimensionless)
x=0.1: F_6 = 0.070541950818 (dimensionless)
x=0.1: F_6 by upward recursion = 0.0647610588908 (dimensionless)
x=0.1: absolute error growth 0 to 6 = 1.6242e+08 (dimensionless)
x=0.1: upward relative error, start 3.678e-11, end 8.195e-02 (dimensionless)
x=0.1: downward relative error, start 2.858e-11, end 1.283e-20 (dimensionless)
x=30: F_0 = 0.16180215938 (dimensionless)
x=30: F_6 = 3.60496690327e-8 (dimensionless)
x=30: F_6 by upward recursion = 3.60496690373e-8 (dimensionless)
x=30: absolute error growth 0 to 6 = 2.2280e-07 (dimensionless)
x=30: upward relative error, start 1.258e-10, end 1.258e-10 (dimensionless)
x=30: downward relative error, start 7.590e-11, end 7.590e-11 (dimensionless)
\end{verbatim}
